\section*{Lee-Low-Pines Upper Bound on the Fröhlich Polaron Ground Energy, part 1}

(Sections cited here and not found follow in the second part.)

\section{Derivation of the bound}

\subsection{What dimensions and symmetry fix}

An electron of band mass $m$ moves in a polar crystal whose optical phonons all have energy $\hbar\omega$. In the continuum description of an infinite crystal, the constants $\hbar$, $m$ and $\omega$ supply one energy and one length,
\begin{equation}
\hbar\omega,\qquad \ell=\sqrt{\frac{\hbar}{2m\omega}},\qquad
\frac{\hbar^2}{2m}=\hbar\omega\,\ell^2 .
\label{eq:units}
\end{equation}
The electron--lattice interaction adds one constant, the strength of the lattice-mediated Coulomb energy, with the dimension energy times length. Dividing it by $\hbar\omega\,\ell$ leaves one dimensionless coupling $\alpha$. The ground energy therefore has the form $E_0=-\hbar\omega F(\alpha)$.

Symmetry narrows the form further. The interaction is linear in the phonon operators $a_{\mathbf k}$, with amplitudes $V_{\mathbf k}$. The phase of each $V_{\mathbf k}$ can be absorbed into $a_{\mathbf k}$, so the energy depends on $|V_{\mathbf k}|^2$, which is proportional to $\alpha$. If every phonon oscillator is displaced by an amplitude $f_{\mathbf k}$, and the energy is a sum of terms quadratic and linear in $f_{\mathbf k}$, its minimum is proportional to $|V_{\mathbf k}|^2$. Such a trial state gives $E_0\le -C\alpha\hbar\omega$ with $C$ a pure number. The derivation must show that the electron recoil permits this quadratic form, and it must find $C$. The result is $C=1$:
\begin{equation}
E_0\le-\alpha\hbar\omega .
\label{eq:result}
\end{equation}

\subsection{Hamiltonian and coupling constant}

The crystal is a periodic cube of side $L$ and volume $\Omega=L^3$. SI units are used, and energies are measured from the band edge of the rigid lattice, without the phonon zero-point energy. The Hamiltonian is
\begin{equation}
H=\frac{\mathbf p^2}{2m}+\sum_{\mathbf k}\hbar\omega\,a^\dagger_{\mathbf k}a_{\mathbf k}
+\sum_{\mathbf k}\left(V_{\mathbf k}a_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}
+V^*_{\mathbf k}a^\dagger_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r}\right),
\label{eq:H}
\end{equation}
with $[a_{\mathbf k},a^\dagger_{\mathbf k'}]=\delta_{\mathbf k\mathbf k'}$ and $\mathbf k=0$ omitted. The assumptions are a parabolic isotropic band, a continuous lattice, linear coupling, one electron, zero temperature and no applied field.

The coupling follows from two static charges $-e$ at $\mathbf r_1$ and $\mathbf r_2$. For them the factor $e^{i\mathbf k\cdot\mathbf r}$ is replaced by $\rho_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r_1}+e^{i\mathbf k\cdot\mathbf r_2}$, which is a number. Each oscillator can then be completed to a square,
\begin{equation}
\hbar\omega a^\dagger a+V\rho a+V^*\rho^*a^\dagger
=\hbar\omega\left(a^\dagger+\frac{V\rho}{\hbar\omega}\right)
\left(a+\frac{V^*\rho^*}{\hbar\omega}\right)-\frac{|V|^2|\rho|^2}{\hbar\omega}.
\end{equation}
The first term has minimum zero. Since $|\rho_{\mathbf k}|^2=2+2\cos\mathbf k\cdot(\mathbf r_1-\mathbf r_2)$, the part of the energy that depends on the separation $R$ is $-\sum_{\mathbf k}(2|V_{\mathbf k}|^2/\hbar\omega)\cos\mathbf k\cdot\mathbf R$.

At fixed ions the charges repel with the dielectric constant $\varepsilon_\infty$; after the ions relax, with $\varepsilon_s$. The phonons must supply the difference,
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0R}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right)
=-\frac{e^2\Delta}{4\pi\varepsilon_0R},\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\end{equation}
The Fourier representation $1/(4\pi R)=\int d^3k\,e^{i\mathbf k\cdot\mathbf R}/[(2\pi)^3k^2]$ and the rule $\sum_{\mathbf k}\to\Omega\int d^3k/(2\pi)^3$ give
\begin{equation}
|V_{\mathbf k}|^2=\frac{e^2\Delta\,\hbar\omega}{2\varepsilon_0\Omega k^2}
\equiv\frac{4\pi\alpha\,\ell(\hbar\omega)^2}{\Omega k^2}.
\label{eq:V}
\end{equation}
The second form defines $\alpha$. Equating the two and using $1/(2\ell\hbar\omega)=\hbar^{-1}\sqrt{m/2\hbar\omega}$ yields
\begin{equation}
\alpha=\frac{e^2\Delta}{8\pi\varepsilon_0\,\ell\,\hbar\omega}
=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}\;\Delta .
\label{eq:alpha}
\end{equation}

The sum of $|V_{\mathbf k}|^2$ over all modes diverges at large $k$. The Hamiltonian is therefore defined first with modes $k<\Lambda$. Raising $\Lambda$ cannot raise the ground energy, because the added modes can be left in their vacuum at no cost. $E_0$ denotes the limit $\Omega\to\infty$, followed by $\Lambda\to\infty$.

\subsection{First transformation: removing the electron coordinate}

The total momentum is $\boldsymbol{\mathcal P}=\mathbf p+\sum_{\mathbf k}\hbar\mathbf k\,a^\dagger_{\mathbf k}a_{\mathbf k}$. The factor $e^{i\mathbf k\cdot\mathbf r}$ adds $\hbar\mathbf k$ to the electron, while $a_{\mathbf k}$ removes $\hbar\mathbf k$ from the phonons. Hence $\boldsymbol{\mathcal P}$ commutes with $H$. Write
\begin{equation}
\mathbf N=\sum_{\mathbf k}\mathbf k\,a^\dagger_{\mathbf k}a_{\mathbf k},\qquad
S=\exp\left[i\left(\frac{\mathbf P}{\hbar}-\mathbf N\right)\cdot\mathbf r\right],
\end{equation}
where $\mathbf P$ is a chosen eigenvalue of $\boldsymbol{\mathcal P}$. In the periodic box $\mathbf P/\hbar$ and all $\mathbf k$ are allowed wave vectors, so $S$ respects the boundary conditions.

The operator $\mathbf N$ commutes with $\mathbf r$ and $\mathbf p$. Differentiating the exponential gives $\mathbf pS=S(\mathbf p+\mathbf P-\hbar\mathbf N)$, and thus
\begin{equation}
S^{-1}\mathbf pS=\mathbf p+\mathbf P-\hbar\mathbf N .
\end{equation}
For one mode, $e^{i\theta a^\dagger a}\,a\,e^{-i\theta a^\dagger a}=e^{-i\theta}a$, because $a$ lowers the occupation by one. With $\theta=\mathbf k\cdot\mathbf r$,
\begin{equation}
S^{-1}a_{\mathbf k}S=a_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r}.
\end{equation}
This phase cancels the one in the interaction. The occupation numbers are unchanged, and $S^{-1}\boldsymbol{\mathcal P}S=\mathbf p+\mathbf P$. A state with total momentum $\mathbf P$ therefore has $\mathbf p=0$ in the new frame; its electron factor is the constant $\Omega^{-1/2}$. On such states the Hamiltonian is
\begin{equation}
H_{\mathbf P}=\frac{(\mathbf P-\hbar\mathbf N)^2}{2m}
+\sum_{\mathbf k}\hbar\omega\,a^\dagger_{\mathbf k}a_{\mathbf k}
+\sum_{\mathbf k}\left(V_{\mathbf k}a_{\mathbf k}+V^*_{\mathbf k}a^\dagger_{\mathbf k}\right).
\label{eq:HP}
\end{equation}
No approximation has been made. The phonons are now referred to the position of the electron. The price is the square of $\mathbf N$, which couples different modes: a phonon that takes up momentum changes the recoil cost of the next one.

\subsection{Second transformation: displacing the oscillators}

Let $X=\sum_{\mathbf k}(f_{\mathbf k}a^\dagger_{\mathbf k}-f^*_{\mathbf k}a_{\mathbf k})$ and $U=e^X$. Since $[X,a_{\mathbf k}]=-f_{\mathbf k}$ is a number, the commutator series ends after one term:
\begin{equation}
U^{-1}a_{\mathbf k}U=a_{\mathbf k}-[X,a_{\mathbf k}]=a_{\mathbf k}+f_{\mathbf k}.
\end{equation}
The trial state is $SU|0\rangle\,\Omega^{-1/2}$, where $|0\rangle$ is the phonon vacuum. It is normalized because $S$ and $U$ are unitary. Its energy is $E[f]=\langle0|U^{-1}H_{\mathbf P}U|0\rangle$.

The linear terms of $H_{\mathbf P}$ give $\sum(V_{\mathbf k}f_{\mathbf k}+V^*_{\mathbf k}f^*_{\mathbf k})$, and the phonon energy gives $\hbar\omega\sum|f_{\mathbf k}|^2$. For the recoil term, the operators are first put in normal order:
\begin{equation}
a^\dagger_{\mathbf k}a_{\mathbf k}a^\dagger_{\mathbf k'}a_{\mathbf k'}
=a^\dagger_{\mathbf k}a^\dagger_{\mathbf k'}a_{\mathbf k}a_{\mathbf k'}
+\delta_{\mathbf k\mathbf k'}a^\dagger_{\mathbf k}a_{\mathbf k}.
\end{equation}
In a normally ordered product, the displacement followed by the vacuum average replaces each $a_{\mathbf k}$ by $f_{\mathbf k}$ and each $a^\dagger_{\mathbf k}$ by $f^*_{\mathbf k}$. Therefore
\begin{equation}
\langle\mathbf N\rangle=\sum_{\mathbf k}\mathbf k|f_{\mathbf k}|^2,\qquad
\langle\mathbf N^2\rangle=\langle\mathbf N\rangle^2+\sum_{\mathbf k}k^2|f_{\mathbf k}|^2 .
\end{equation}
Collecting terms,
\begin{equation}
E[f]=\frac{(\mathbf P-\hbar\langle\mathbf N\rangle)^2}{2m}
+\sum_{\mathbf k}D_k|f_{\mathbf k}|^2
+\sum_{\mathbf k}\left(V_{\mathbf k}f_{\mathbf k}+V^*_{\mathbf k}f^*_{\mathbf k}\right),
\label{eq:functional}
\end{equation}
\begin{equation}
D_k=\hbar\omega+\frac{\hbar^2k^2}{2m}=\hbar\omega(1+\ell^2k^2).
\label{eq:D}
\end{equation}
The recoil part of $D_k$ comes from the commutator in the normal ordering. It is the kinetic energy the electron acquires when it emits one phonon.

\subsection{Minimization and the integral}

Any trial state bounds the lowest energy of $H$, so $\mathbf P=0$ may be chosen. Completing the square in each mode gives
\begin{equation}
E[f]=\frac{\hbar^2\langle\mathbf N\rangle^2}{2m}
+\sum_{\mathbf k}D_k\left|f_{\mathbf k}+\frac{V^*_{\mathbf k}}{D_k}\right|^2
-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k}.
\end{equation}
The first two terms are non-negative. The second vanishes for
\begin{equation}
f_{\mathbf k}=-\frac{V^*_{\mathbf k}}{D_k}.
\label{eq:f}
\end{equation}
For this choice $|f_{\mathbf k}|=|f_{-\mathbf k}|$, so $\langle\mathbf N\rangle=0$ and the first term vanishes as well. Equation (\ref{eq:f}) is thus the global minimum over all displacements at $\mathbf P=0$.

The remaining sum, with Eqs.~(\ref{eq:V}) and (\ref{eq:D}), becomes
\begin{align}
-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k}
&\to-\frac{\Omega}{(2\pi)^3}\int_0^\Lambda4\pi k^2\,dk\,
\frac{4\pi\alpha\ell(\hbar\omega)^2}{\Omega k^2}\,
\frac1{\hbar\omega(1+\ell^2k^2)}\nonumber\\
&=-\frac2\pi\alpha\hbar\omega\int_0^{\Lambda\ell}\frac{dx}{1+x^2}
=-\frac2\pi\alpha\hbar\omega\arctan(\Lambda\ell),
\label{eq:cutoff}
\end{align}
where $x=\ell k$ and $16\pi^2/8\pi^3=2/\pi$. As $\Lambda\to\infty$ the arctangent tends to $\pi/2$, which proves Eq.~(\ref{eq:result}).

Second-order perturbation theory from the undressed electron gives the same sum, since $D_k$ is the energy of the one-phonon intermediate state. There it is a weak-coupling approximation. The variational argument makes it an upper bound for every $\alpha>0$, although the bound need not be close when $\alpha$ is large.

\subsection{The state behind the bound}

From Eq.~(\ref{eq:f}), $|f_{\mathbf k}|^2=|V_{\mathbf k}|^2/D_k^2$. The same conversion of sums gives the mean phonon number $\bar N$, the recoil energy $K$ and the interaction energy $W$:
\begin{align}
\bar N&=\frac{2\alpha}\pi\int_0^\infty\frac{dx}{(1+x^2)^2}=\frac\alpha2,\\
\frac K{\hbar\omega}&=\frac{2\alpha}\pi\int_0^\infty\frac{x^2\,dx}{(1+x^2)^2}=\frac\alpha2,\\
\frac W{\hbar\omega}&=-\frac{4\alpha}\pi\int_0^\infty\frac{dx}{1+x^2}=-2\alpha .
\end{align}
With $x=\tan\theta$ the first two integrands become $\cos^2\theta$ and $\sin^2\theta$ on $(0,\pi/2)$, and each integral is $\pi/4$. The phonon energy is $\bar N\hbar\omega=\alpha\hbar\omega/2$, and the three energies add to $-\alpha\hbar\omega$.

The potential energy that the lattice cloud would give an electron at distance $s$ from the cloud's centre is $\sum(V_{\mathbf k}f_{\mathbf k}e^{i\mathbf k\cdot\mathbf s}+\mathrm{c.c.})$. The decomposition
\begin{equation}
\frac1{k^2(1+\ell^2k^2)}=\frac1{k^2}-\frac1{k^2+\ell^{-2}}
\label{eq:split}
\end{equation}
and the Fourier transforms $1/(4\pi s)$ and $e^{-s/\ell}/(4\pi s)$ lead to
\begin{equation}
\phi(s)=-2\alpha\hbar\omega\,\frac\ell s\left(1-e^{-s/\ell}\right).
\end{equation}
Far away this is the static lattice attraction. At $s=0$ it is $-2\alpha\hbar\omega$, which equals $W$. The length $\ell$ is therefore the radius inside which recoil smooths the response. If $m\to\infty$ at fixed dielectric constants, $\ell\to0$ and the bound falls without limit, as $-\sqrt m$; a fixed point charge has no recoil to stop the divergence.

\section{Accuracy, localization and use for GaN}

\subsection{Quantities carried over}

The electron has band mass $m$, the phonons have energy $\hbar\omega$, and $\ell=\sqrt{\hbar/2m\omega}$, so that $\hbar^2/2m=\hbar\omega\ell^2$. The coupling is $|V_{\mathbf k}|^2=4\pi\alpha\ell(\hbar\omega)^2/(\Omega k^2)$ in a box of volume $\Omega=L^3$, with $\alpha=e^2\Delta/(8\pi\varepsilon_0\ell\hbar\omega)$ and $\Delta=1/\varepsilon_\infty-1/\varepsilon_s$. At total momentum zero the transformed Hamiltonian is
\begin{equation}
H_0=\frac{\hbar^2\mathbf N^2}{2m}+\sum_{\mathbf k}\hbar\omega a^\dagger_{\mathbf k}a_{\mathbf k}
+\sum_{\mathbf k}(V_{\mathbf k}a_{\mathbf k}+V^*_{\mathbf k}a^\dagger_{\mathbf k}),
\end{equation}
where $\mathbf N=\sum\mathbf k a^\dagger_{\mathbf k}a_{\mathbf k}$. The displacement $f_{\mathbf k}=-V^*_{\mathbf k}/D_k$, with $D_k=\hbar\omega(1+\ell^2k^2)$, gives $E_0\le-\sum|V_{\mathbf k}|^2/D_k=-\alpha\hbar\omega$.

The bound $E_0\le-\alpha\hbar\omega$ is now proved for every $\alpha>0$ within the continuum model. It remains to check the mode sum numerically, estimate the leading energy left out, compare with a localized electron, and assess the bound's use for GaN.
